# Kisliuk precursor adsorption: when sticking stays nearly constant to high coverage

A silicon wafer is exposed to acetylene at $10^{-7}$ Torr, and we want the time at which 90% of the adsorption sites are filled. If we assume that a molecule sticks only when it lands on an empty site, the parameters used below give 22 s. If a molecule that lands on a filled site can wander to an empty one, the same initial sticking coefficient gives 9 s. A dose planned with the first law would be more than twice as long as needed; read backwards, it would assign a wrong coverage to a known dose. What is needed is the sticking coefficient as a function of coverage when the molecule can search.

## 1. The simple case: one impact, one chance

Let $\theta$ be the filled fraction of sites and $S(\theta)$ the probability that an arriving molecule becomes chemisorbed. Each site holds one molecule, chemisorption is irreversible, and adsorbed molecules exert no forces on one another. In direct Langmuir adsorption an impact on an empty site succeeds with probability $S_0$ and an impact on a filled site fails, so

$$S_{\rm L}(\theta)=S_0(1-\theta).$$

At half coverage half of the initial sticking is gone.

## 2. Many chances: the visit sum

Now let the molecule first be trapped, with probability $\alpha$ independent of coverage, in a weakly bound, mobile state: the precursor. It may sit over empty or filled sites. On each visit,

- over an empty site it chemisorbs with probability $p_a$, desorbs with $p_b$, or hops with $1-p_a-p_b$;
- over a filled site it desorbs with probability $p_b'$ or hops with $1-p_b'$.

The central assumption is that every visited site, including the first, is filled with probability $\theta$, independently of earlier visits. One visit then ends in success, loss or a hop with probabilities

$$s=(1-\theta)p_a,\qquad l=(1-\theta)p_b+\theta p_b',\qquad q=1-s-l.$$

Success on visit $n+1$ requires $n$ hops followed by chemisorption, with probability $q^n s$. For $q<1$ the geometric series gives

$$S=\alpha s\sum_{n=0}^{\infty}q^n=\frac{\alpha s}{1-q}=\frac{\alpha s}{s+l}
=\frac{\alpha p_a(1-\theta)}{(p_a+p_b)(1-\theta)+p_b'\theta}.$$

At $\theta=0$ this is $S_0=\alpha p_a/(p_a+p_b)$. Dividing numerator and denominator by $p_a+p_b$ yields the Kisliuk law

$$y\equiv\frac{S}{S_0}=\frac{1-\theta}{1-\theta+K\theta},\qquad K=\frac{p_b'}{p_a+p_b}.$$

$K$ compares the chance of being lost on a visit to a filled site with the chance that a visit to an empty site ends the search, by either outcome.

**Limit: no hops.** Then $p_a+p_b=1$ and $p_b'=1$, so $K=1$ and $y=1-\theta$. The Langmuir line returns, as it must when there is a single chance.

## 3. How long is the plateau?

Multiplying out the law gives $y(1-\theta)+K\theta y=1-\theta$, or

$$K\theta y=(1-\theta)(1-y).$$

This relation is unchanged when $\theta$ and $y$ are exchanged. The coverage at which $S$ has fallen by a fraction $\varepsilon$ of $S_0$, that is $y=1-\varepsilon$, therefore follows from the law itself with $1-\varepsilon$ in place of $\theta$:

$$\theta_\varepsilon=\frac{\varepsilon}{\varepsilon+K(1-\varepsilon)}.$$

For $K=1$ this is $\theta_\varepsilon=\varepsilon$; for $K\ll\varepsilon$ it approaches 1. The same relation gives a design condition within this model: to keep $S$ above 90% of $S_0$ up to $\theta=0.8$, one needs $K\le(0.2\times0.1)/(0.8\times0.9)=0.028$.

For the shape, write the denominator as $D=1-(1-K)\theta$, with $D'=-(1-K)$. The quotient rule gives

$$\frac{dy}{d\theta}=\frac{-D+(1-\theta)(1-K)}{D^2}=-\frac{K}{D^2},\qquad
\frac{d^2y}{d\theta^2}=-\frac{2K(1-K)}{D^3}.$$

The slope is $-K$ at $\theta=0$, where $D=1$, and $-1/K$ at $\theta=1$, where $D=K$. For $0<K<1$ the curve is concave: it starts less steeply than the Langmuir line and ends more steeply. For $K\ll1$ it starts almost flat and ends in a steep fall. For $K>1$ it is convex and lies below the Langmuir line. However small $K$ is, as long as it is not zero, $S$ vanishes at full coverage. A nearly constant sticking coefficient over a wide range of coverage is thus a consequence of $K\ll1$, not of precursors in general.

## 4. What makes $K$ small?

Let the rates over an empty site be $k_a$ (chemisorption), $k_d$ (desorption) and $h$ (hopping), and over a filled site $k_d'$ and $h'$. The probability of each outcome is its rate divided by the total rate:

$$p_a=\frac{k_a}{k_a+k_d+h},\quad p_b=\frac{k_d}{k_a+k_d+h},\quad p_b'=\frac{k_d'}{k_d'+h'}.$$

Suppose that all hops cross saddles at the same energy, $W$ below the vacuum level. From a well of depth $E$ the desorption barrier is $E$ and the hopping barrier is $E-W$. With prefactors $\nu_d$ and $\nu_h$ common to both kinds of site, the depth cancels from the ratio:

$$\frac{k_d}{h}=\frac{k_d'}{h'}=w=\frac{\nu_d}{\nu_h}e^{-W/k_BT}.$$

With $r=k_a/h$, dividing each probability above and below by the hopping rate gives $p_b'=w/(1+w)$ and $p_a+p_b=(r+w)/(1+r+w)$, hence

$$K=\frac{w}{1+w}\,\frac{1+r+w}{r+w},\qquad S_0=\frac{\alpha r}{r+w}.$$

**Limit: fast chemisorption.** For $r\to\infty$, $K\to w/(1+w)$. The first empty site ends the search, and losses occur over filled sites.

**Limit: slow chemisorption.** For $r\to0$ at fixed $w$, $K\to1$. The molecule is mobile, yet the coverage dependence is that of Langmuir. Its number of visits is then set by desorption, which is equally likely on both kinds of site, so its chance of chemisorbing is proportional to the number of empty sites. Mobility alone does not make a plateau; one needs $w\ll1$ and $w\ll r$, for which $K\approx w(1+1/r)$.

**Limit: hops from filled sites blocked.** This breaks the common ratio $w$. Now $p_b'=1$ and $K=1/(p_a+p_b)$, which exceeds 1 if hops from empty sites remain. Every visit to a filled site then ends in desorption, and $S/S_0$ lies below $1-\theta$ for $0<\theta<1$.

## 5. Numbers for acetylene on Si(100)

Take $T=300$ K, $k_BT=0.02585$ eV, all prefactors $10^{13}$ s$^{-1}$ and $\alpha=0.9$. The precursor well is 0.25 eV deep over empty and 0.20 eV over filled sites, $W=0.15$ eV, and the barrier from the precursor to the chemisorbed state is 0.15 eV. These are round model values for a weakly held molecule.

Over an empty site, $k_a=3.02\times10^{10}$, $k_d=6.31\times10^{8}$ and $h=2.09\times10^{11}$ s$^{-1}$. Thus $r=0.1446$ and $w=0.00302$, and the visit probabilities are $p_a=0.1260$, $p_b=0.0026$ and $p_b'=0.0030$. Then

$$K=\frac{0.00301}{0.12597+0.00263}=0.0234,\qquad S_0=0.9\times\frac{0.12597}{0.12860}=0.882.$$

| $\theta$ | Kisliuk $S/S_0$ | Langmuir $S/S_0$ |
|---|---|---|
| 0.5 | 0.977 | 0.50 |
| 0.8 | 0.914 | 0.20 |
| 0.9 | 0.826 | 0.10 |
| 0.95 | 0.692 | 0.05 |

The 10% drop comes at $\theta=0.826$, against 0.1 for Langmuir. At $\theta=0.9$ a trapped molecule makes on average $1/(s+l)=64$ visits. It can afford them because a visit to a filled site costs it a loss probability of just 0.3%. With hops from filled sites blocked and all else held fixed, $K=7.8$ and $S/S_0=0.11$ at half coverage, below the Langmuir value 0.5.

In this example heating shortens the plateau. Doubling $T$ replaces each Boltzmann factor by its square root, so at 600 K $w=0.055$ and $r=0.38$, giving $K=0.172$. The 10% drop moves to $\theta=0.39$, and $S_0$ falls to 0.786 with $\alpha$ held fixed. These 600 K values show the trend only. The hopping barrier over a filled site, 0.05 eV, is just $1.9\,k_BT$ at 300 K and about $k_BT$ at 600 K, so the picture of a molecule resting in a well between separate hops is strained at 300 K and breaks down at 600 K. Already at 300 K the model rate $h'=1.4\times10^{12}$ s$^{-1}$ exceeds the rate at which a barrier-free molecule leaves a dimer cell, about $1\times10^{12}$ s$^{-1}$. The common prefactor $10^{13}$ s$^{-1}$ is thus too large for hopping; a smooth cosine corrugation with these barriers gives about $3\times10^{12}$ s$^{-1}$.

## 6. From sticking to filling time

With $N$ sites per area and incident flux $F$, $N\,d\theta/dt=FS_0y$. Since $1/y=1+K\theta/(1-\theta)$ and $\theta/(1-\theta)=-1+1/(1-\theta)$, integration from an empty surface gives

$$\frac{S_0Ft}{N}=\int_0^\theta\left[1-K+\frac{K}{1-\theta_1}\right]d\theta_1=(1-K)\theta-K\ln(1-\theta).$$

**Limits.** $K=1$ gives the Langmuir result $-\ln(1-\theta)$. For $K\to0$ at fixed $\theta<1$ the coverage grows linearly in time.

For the example, the gas is at 300 K and $F=P/\sqrt{2\pi mk_BT}$ with $m=26.04$ u, so $F=3.97\times10^{13}$ cm$^{-2}$ s$^{-1}$. Si(100) has one surface dimer per area $a^2$, with $a=0.543$ nm, so $N=3.39\times10^{14}$ cm$^{-2}$ if each dimer takes one molecule. The supply is $F/N=0.1172$ s$^{-1}$ per site. For $\theta=0.9$,

$$0.9766\times0.9+0.0234\times2.3026=0.933,\qquad t=\frac{0.933}{0.8816\times0.1172\ {\rm s^{-1}}}=9.0\ {\rm s}.$$

Langmuir adsorption with the same $S_0$ needs $2.3026$ in place of $0.933$, hence 22.3 s. A stochastic filling simulation in which each hop can reach any site gave 0.931 for the dimensionless dose, 0.2% below the formula, with a standard error of about 0.0015.

The rate equation treats the precursor as a short-lived intermediate. At $\theta=0.9$ its mean lifetime is $6.7\times10^{-11}$ s, and there are $7\times10^{-12}$ precursors per site. Their storage and mutual blocking are negligible here.

## 7. Short hops: the formula as an upper bound

A real hop leads to a neighbouring site, and the molecule may return to sites it has already tried. To find the direction of the error, let $v_i$ be the probability that a precursor now at site $i$ is finally lost. Let $P_{ij}$ be the probability that a hop from $i$ goes to $j$, equal for all neighbours. Conditioning on the next event and dividing by the hopping rate of site $i$ gives

$$(a_i+w+1)v_i=w+\sum_jP_{ij}v_j,$$

where $a_i=r$ on empty and $0$ on filled sites. In matrix form $Mv=w\mathbf 1$, with $M=A+w+1-P$, where $A$ is the diagonal matrix of the $a_i$ and $\mathbf 1$ the vector of ones. $P$ is symmetric with non-negative rows that sum to 1, so its eigenvalues do not exceed 1, and $M$ is positive definite for $w>0$. For any vector $f$,

$$0\le(f-M^{-1}\mathbf 1)^TM(f-M^{-1}\mathbf 1)=f^TMf-2\,\mathbf 1^Tf+\mathbf 1^TM^{-1}\mathbf 1.$$

For $n$ sites and uniform trapping, the mean loss therefore obeys

$$\bar v=\frac wn\mathbf 1^TM^{-1}\mathbf 1\ \ge\ \frac wn\left(2\,\mathbf 1^Tf-f^TMf\right).$$

Choose $f$ with one value on empty sites and another on filled sites. On a large, randomly filled lattice neighbouring occupations are independent, so $f^TPf/n$ equals the square of the mean of $f$. It has this same value when a hop can reach any site, $P_{ij}=1/n$. The right-hand side is then the same for both kinds of hop. For hops to any site the true solution has this two-valued form, so the best choice of $f$ reaches the Kisliuk loss. With short hops the loss is at least as large. Since $S=\alpha(1-\bar v)$, the Kisliuk law is an upper bound for random filling, symmetric hops and common $w$.

The size of the gap was computed from the linear equations on 1600 sites with periodic boundaries, averaged over 16 fillings; at $\theta=0.9$ the standard errors range from about 0.001 (square lattice, random) to 0.006 (single row, grown). "Grown" means that the sites were filled by the walking precursors themselves. At $\theta=0.9$, where the formula gives 0.826:

| Hops | Random filling | Grown filling |
|---|---|---|
| square lattice | 0.808 | 0.790 |
| single row | 0.718 | 0.566 |

At half coverage all four values lie between 0.964 and 0.975, close to the formula's 0.977. For the parameters used here, the independent-visit assumption on a square lattice is good to about 4 to 6% of the formula's value at $\theta=0.9$: a single grown filling of about 12000 sites gave 0.775, so the grown value is not converged in cell size to better than about 0.01. At $\theta=0.95$ the gap is about 9%, and for other $r$ and $w$ the error can be larger. For motion confined to a row the formula overestimates strongly at high coverage in this example. The grown fillings are not random, so the proof does not cover them; their lower values may come from growth gathering filled sites into islands, but this was not tested here.

## 8. A second case: two empty sites needed

If the molecule needs an adjacent pair of empty sites, the visit sum is unchanged in form, but $1-\theta$ becomes the probability $\varphi$ that a visited pair is open. For random filling $\varphi=(1-\theta)^2$. If a blocked pair acts on the precursor like a filled site,

$$\frac S{S_0}=\frac{\varphi}{\varphi+K(1-\varphi)}.$$

$K=1$ gives $(1-\theta)^2$, the direct two-site law. With $K=0.0234$, $S/S_0$ is 0.934 at $\theta=0.5$ and 0.640 at $\theta=0.8$, instead of 0.977 and 0.914. The plateau survives but is shorter. Random filling is itself an assumption: without rearrangement, pair adsorption leaves isolated empty sites that can no longer be used.

## 9. The model beside the real surface

Acetylene bonds to the dimers of Si(100) near room temperature with a high initial sticking probability, and exposure to it at higher temperature is a way to carbonize silicon before SiC growth. The energies used here are rough, and so is the assumption of equal prefactors. A desorbing molecule gains freedom of motion, which can raise $\nu_d$ well above $\nu_h$. A tenfold larger $\nu_d$, with all else fixed, raises $K$ from 0.023 to 0.197, lowers $S_0$ to 0.744 and moves the 10% drop from $\theta=0.83$ to $0.36$. The energies matter as much: raising only the chemisorption barrier from 0.15 to 0.20 eV moves the drop to $\theta=0.46$. The parameters therefore illustrate the law; they do not predict the length of the plateau on the real surface. If saturation occurs below one molecule per dimer because fewer independent sites cover the whole surface, $N$ and the filling time shrink in proportion at fixed $S_0$ and $K$, with $\theta$ counted relative to saturation. Inert dimers on which the precursor can still be lost shorten the time by less: with 80% of the dimers active the time falls to 0.81 of its value here, and to 0.88 with the tenfold $\nu_d$. If saturation occurs early because adsorbed molecules block neighbouring dimers, the open fraction is in general no longer $1-\theta$, and this simple scaling fails.

Irreversibility is safer in the range treated. With a chemisorbed-state barrier of 2.0 eV, a round value, desorption at 600 K runs at $1.6\times10^{-4}$ s$^{-1}$, about 0.1% of the supply per site. At carbonization temperatures the molecule decomposes and carbon enters the lattice, so $\theta$ no longer describes the surface and the law should not be carried over. The remaining values are listed in the numerical output.

## Values computed for the example and the checks

```
Trapping probability alpha: 0.9
Prefactor of all rates: 1.0e+13 1/s
Well depth, empty / filled site: 0.25 / 0.2 eV
Hopping saddle below vacuum W: 0.15 eV
Chemisorption barrier from precursor: 0.15 eV
Temperature: 300 K; pressure: 1.0e-07 Torr
kT: 0.02585 eV
Empty site k_a, k_d, h: 3.021e+10, 6.312e+08, 2.090e+11 1/s
Filled site k_d', h': 4.367e+09, 1.446e+12 1/s
p_a, p_b, p_b': 0.12597, 0.00263, 0.00301
K: 0.02342; S0: 0.8816
theta 0.2: S/S0 0.9942, S 0.8764, Langmuir S/S0 0.80
theta 0.5: S/S0 0.9771, S 0.8614, Langmuir S/S0 0.50
theta 0.8: S/S0 0.9143, S 0.8061, Langmuir S/S0 0.20
theta 0.9: S/S0 0.8259, S 0.7281, Langmuir S/S0 0.10
theta 0.95: S/S0 0.6921, S 0.6101, Langmuir S/S0 0.05
Coverage at 10% drop: 0.8259; Langmuir 0.1
Coverage at half of S0: 0.9771
Slope of S/S0 at theta=0: -0.0234; at 1: -42.68
Mean visits per trapped molecule, theta=0.9: 64.2
T 300 K: K 0.0234, S0 0.8816, 10% drop at theta 0.826
T 450 K: K 0.0895, S0 0.8365, 10% drop at theta 0.554
T 600 K: K 0.1718, S0 0.7863, 10% drop at theta 0.393
Silicon lattice constant: 0.543 nm
C2H2 mass: 26.038 u
Flux: 3.974e+13 1/(cm2 s)
Dimer density: 3.392e+14 1/cm2
Supply per site: 0.1172 1/s
S0*F*t/N for theta=0.9: Kisliuk 0.9328, Langmuir 2.3026
Same from stochastic filling, long hops: 0.9307
Time to theta=0.9: Kisliuk 9.03 s, Langmuir 22.29 s
Hops from filled sites blocked: K 7.776, S/S0 at theta=0.5 0.1139
Short hops 2D, theta 0.5: S/S0 random 0.975, grown 0.975
Short hops 2D, theta 0.8: S/S0 random 0.906, grown 0.899
Short hops 2D, theta 0.9: S/S0 random 0.808, grown 0.790
Short hops row, theta 0.5: S/S0 random 0.970, grown 0.964
Short hops row, theta 0.8: S/S0 random 0.868, grown 0.786
Short hops row, theta 0.9: S/S0 random 0.718, grown 0.566
Desorption prefactor x10: K 0.1971, S0 0.7444, 10% drop at theta 0.361
Two empty sites needed, theta=0.5: S/S0 0.934
Two empty sites needed, theta=0.8: S/S0 0.640
Precursor lifetime at theta=0.9: 6.66e-11 s
Precursors per site at theta=0.9: 7.0e-12
Chemisorbed desorption barrier: 2.0 eV
Chemisorbed desorption rate at 600 K: 1.6e-04 1/s
```
